# Why a Fixed Exchange-Correlation Grid Breaks the Acoustic Sum Rule: a numerical check

```python
"""
Result under test: if only the exchange energy is summed on a fixed grid of
spacing h, the ground-state energy with all atoms shifted by u has the grid error
    dE(u) = 2 Re[ S exp(-i k u) ],   k = 2 pi / h,
to first order in the aliasing error. S is the cell volume times the Fourier
component of the exchange energy density f(n) at the grid's reciprocal vector k
along x (summed over transverse grid vectors). The sum of all force constants is
    sum C = -2 k^2 Re[ S exp(-i k u) ]   instead of zero.
Symbols: n density, f = -CX n^(4/3) exchange energy density in the
spin-unpolarized local density approximation (LDA), C force constants.
Internally Hartree atomic units (hbar = m_e = e^2/(4 pi eps0) = 1); printed in SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
PM = 1e-12 / BOHR                      # one picometre in bohr
NPM = HARTREE / BOHR**2                # force constant unit in N/m
NEWTON = HARTREE / BOHR                # force unit in N
CX = 0.75 * (3 / np.pi) ** (1 / 3)


def signed_frequency(stiffness_si, mass):
    """Frequency in Hz; a negative value stands for an imaginary one."""
    return np.sign(stiffness_si) * np.sqrt(abs(stiffness_si) / mass) / (2 * np.pi)


def wavenumber(freq):
    return freq / sc.c / 100


# ---------- Gaussian density: explicit grid sums against the closed form -----
s = 25 * PM
peak = (2 * np.pi * s**2) ** -1.5
ex_gauss = -CX * peak ** (4 / 3) * (2 * np.pi * 0.75 * s**2) ** 1.5


def gaussian_sums(h, u):
    j = np.arange(-int(9 * s / h) - 1, int(9 * s / h) + 2) * h
    r2 = ((j - u)**2)[:, None, None] + (j**2)[None, :, None] + (j**2)[None, None, :]
    n = peak * np.exp(-r2 / (2 * s**2))
    return h**3 * np.sum(-CX * n ** (4 / 3)), h**3 * np.sum(n)


print(f"Gaussian model: width s = {s/PM:.1f} pm, one electron")
print(f"Gaussian exchange energy (spin-unpolarized LDA) = {ex_gauss*HARTREE:.5e} J")
for h_pm in (35, 30, 25):
    h = h_pm * PM
    e_on, q_on = gaussian_sums(h, 0.0)
    e_mid, q_mid = gaussian_sums(h, h / 2)
    direct = (e_mid - e_on) / 2
    model = 2 * abs(ex_gauss) * np.exp(-1.5 * np.pi**2 * s**2 / h**2)
    charge_direct = (q_on - q_mid) / 2
    charge_model = 2 * np.exp(-2 * np.pi**2 * s**2 / h**2)
    assert abs(direct / model - 1) < 5e-3      # transverse harmonics omitted
    assert abs(charge_direct / charge_model - 1) < 5e-3
    assert charge_direct < direct / abs(ex_gauss)
    print(f" h = {h_pm} pm: amplitude grid sum {direct*HARTREE:.4e} J,"
          f" closed form {model*HARTREE:.4e} J")
    print(f"   relative ripple: exchange {direct/abs(ex_gauss):.3e},"
          f" charge {charge_direct:.3e};"
          f" k^2 A = {(2*np.pi/h)**2*model*NPM:.4f} N/m")

# ---------- Self-consistent hydrogen molecule in a periodic cube -------------
L, BOND, SMEAR, DELTA = 400 * PM, 80 * PM, 10 * PM, 0.25 * PM
VOL = L**3
g1 = 2 * np.pi / L
rng = np.arange(-4, 5)
mesh = np.array(np.meshgrid(rng, rng, rng, indexing="ij")).reshape(3, -1)
mx, my, mz = mesh[:, np.sum(mesh**2, axis=0) <= 24]
kin = 0.5 * g1**2 * (mx**2 + my**2 + mz**2)

# The density has indices up to 8 per axis: 18 points treat it without aliasing.
NE = 18
ind = np.rint(np.fft.fftfreq(NE) * NE)
IX, IY, IZ = np.meshgrid(ind, ind, ind, indexing="ij")
GX = g1 * IX
G2 = g1**2 * (IX**2 + IY**2 + IZ**2)
keep = (G2 > 0) & (abs(IX) < 9) & (abs(IY) < 9) & (abs(IZ) < 9)
COUL = np.where(keep, 4 * np.pi / np.where(G2 > 0, G2, 1), 0)
ION = -COUL * np.exp(-G2 * SMEAR**2 / 2) / VOL

# Repulsion of the two smeared nuclei, both on the x axis.
kk = g1 * np.arange(-34, 35)
q2 = kk[:, None, None]**2 + kk[None, :, None]**2 + kk[None, None, :]**2
weight = np.where(q2 > 0, 4 * np.pi * np.exp(-q2 * SMEAR**2)
                  / np.where(q2 > 0, q2, 1), 0).sum(axis=(1, 2)) / VOL


def slater(n):
    root = np.cbrt(n)
    return -CX * n * root, -(4 / 3) * CX * root


def linear(n):
    return -0.5 * n, -0.5 * np.ones_like(n)


def to_grid(c, npts):
    a = np.zeros((npts,) * 3, complex)
    a[mx, my, mz] = c
    return ifftn(a, norm="forward")


def ground_state(x, nxc, functional=slater):
    """Energy, forces on both nuclei and orbital; x holds the nuclear positions."""
    v_each = [ION * np.exp(-1j * GX * xi) for xi in x]
    v_ion = v_each[0] + v_each[1]
    c = sum(np.exp(-1j * g1 * mx * xi) for xi in x) / (1 + 2 * kin)**2
    old_c, old_f = [], []
    for _ in range(400):
        c = c / np.linalg.norm(c)
        phi = to_grid(c, NE)
        n_g = fftn(2 * abs(phi)**2 / VOL, norm="forward")
        v_es = ifftn(v_ion + COUL * n_g, norm="forward").real
        phi_x = to_grid(c, nxc)
        f_x, v_x = functional(2 * abs(phi_x)**2 / VOL)
        hc = (kin * c + fftn(v_es * phi, norm="forward")[mx, my, mz]
              + fftn(v_x * phi_x, norm="forward")[mx, my, mz])
        res = hc - np.vdot(c, hc).real * c
        if np.linalg.norm(res) < 3e-12:
            break
        f = -res / (kin + 1.0)
        f = f - c * np.vdot(c, f)
        old_c.append(c)
        old_f.append(f)
        old_c, old_f = old_c[-7:], old_f[-7:]
        new = c + 0.8 * f
        if len(old_c) > 1:             # Anderson acceleration
            dc = np.diff(np.array(old_c), axis=0).T
            df = np.diff(np.array(old_f), axis=0).T
            gam = np.linalg.lstsq(np.vstack([df.real, df.imag]),
                                  np.concatenate([f.real, f.imag]), rcond=None)[0]
            new = new - (dc + 0.8 * df) @ gam
        c = new
    else:
        raise AssertionError("self-consistency not reached")
    dist = x[1] - x[0]
    energy = (2 * np.sum(kin * abs(c)**2)
              + VOL * np.sum(0.5 * COUL * abs(n_g)**2 + (v_ion.conj() * n_g).real)
              + VOL * np.mean(f_x) + np.sum(weight * np.cos(kk * dist)))
    slope = -np.sum(weight * kk * np.sin(kk * dist))
    force = np.array([VOL * np.sum(GX * (v.conj() * n_g).imag) for v in v_each])
    return energy, force + np.array([slope, -slope]), c


def force_constants(u, nxc, functional=slater):
    """Move one nucleus at a time and difference the forces on both."""
    cmat = np.zeros((2, 2))
    for j in range(2):
        f = []
        for sign in (1, -1):
            x = np.array([u, u + BOND])
            x[j] += sign * DELTA
            f.append(ground_state(x, nxc, functional)[1])
        cmat[:, j] = -(f[0] - f[1]) / (2 * DELTA)
    return cmat


FINE = 50
e_ref, f_ref, c_ref = ground_state(np.array([0.0, BOND]), FINE)

# Fourier components of energy densities built from this one density.
NF = 100
n_ref = 2 * abs(to_grid(c_ref, NF))**2 / VOL
comp = fftn(slater(n_ref)[0], norm="forward")
comp_square = fftn(n_ref**2, norm="forward")
ex_ref = VOL * comp[0, 0, 0].real


def alias_sum(components, nxc):
    return VOL * sum(components[nxc, a * nxc, b * nxc]
                     for a in (-1, 0, 1) for b in (-1, 0, 1))


print(f"Molecule: cell edge {L/PM:.0f} pm, bond {BOND/PM:.0f} pm,"
      f" nuclear smearing {SMEAR/PM:.0f} pm")
print(f"{len(mx)} plane waves, cutoff energy"
      f" {0.5*24*g1**2*HARTREE:.4e} J; finite-difference step {DELTA/PM:.2f} pm")
print(f"Highest density index per axis = {2*mx.max()}")
print(f"Exchange energy = {ex_ref*HARTREE:.5e} J;"
      f" force on right nucleus = {f_ref[1]*NEWTON:.3e} N")

COARSE = 10
FLOOR = 2e-10     # convergence noise of differenced forces, atomic units
mass_total = 2 * sc.m_p
results = {}
for nxc, frac in ((COARSE, 0.0), (COARSE, 0.5), (15, 0.0), (20, 0.0)):
    h = L / nxc
    k = 2 * np.pi / h
    S = alias_sum(comp, nxc)
    predicted = -2 * k**2 * (S * np.exp(-1j * k * frac * h)).real
    cmat = force_constants(frac * h, nxc)
    total = cmat.sum()
    # The orbital response changes the energy at second order in the aliasing.
    tolerance = 0.10 if nxc == COARSE else 0.02
    assert abs(total - predicted) < tolerance * abs(predicted) + FLOOR
    results[nxc, frac] = (total, cmat, predicted)
    nu = signed_frequency(total * NPM, mass_total)
    print(f" grid {nxc}^3, h = {h/PM:.2f} pm, shift {frac:.1f} h:"
          f" A = {2*abs(S)*HARTREE:.3e} J")
    print(f"   sum C: moved nuclei {total*NPM:.4e} N/m,"
          f" aliased components {predicted*NPM:.4e} N/m")
    print(f"   row sums {cmat[0].sum()*NPM:.4e}, {cmat[1].sum()*NPM:.4e} N/m;"
          f" false frequency {nu/1e12:.4f} THz = {wavenumber(nu):.2f} cm^-1")
print("(a negative frequency stands for an imaginary one)")
t_on, c_on, p_on = results[COARSE, 0.0]
t_mid = results[COARSE, 0.5][0]
assert abs(t_on) > 500 * FLOOR         # the effect stands clear of the noise
assert t_on * t_mid < 0
# Half the difference is free of the second harmonic.
assert abs((t_on - t_mid) / 2 - p_on) < 0.03 * abs(p_on)
assert abs(results[15, 0.0][0]) < 0.3 * abs(t_on)
assert abs(results[20, 0.0][0]) < 0.3 * abs(results[15, 0.0][0])

# Energy ripple and net force of the self-consistent states on the coarse grid.
h = L / COARSE
k = 2 * np.pi / h
S = alias_sum(comp, COARSE)
e0 = ground_state(np.array([0.0, BOND]), COARSE)[0]
for frac, tolerance in ((0.25, 0.10), (0.5, 0.03)):
    e_u, f_u, _ = ground_state(np.array([frac * h, frac * h + BOND]), COARSE)
    rise = 2 * (S * (np.exp(-1j * k * frac * h) - 1)).real
    assert abs(e_u - e0 - rise) < tolerance * abs(rise)
    print(f" {COARSE}^3, shift {frac:.2f} h: energy change {(e_u-e0)*HARTREE:.4e} J,"
          f" predicted {rise*HARTREE:.4e} J")
    if frac == 0.25:
        net = -2 * (-1j * k * S * np.exp(-1j * k * frac * h)).real
        assert abs(f_u.sum() - net) < 0.03 * abs(net)
        print(f"   net force {f_u.sum()*NEWTON:.4e} N, predicted {net*NEWTON:.4e} N")

# Controls: a fine exchange grid, and a linear functional on the coarse grid.
c_fine = force_constants(0.0, FINE)
c_lin = force_constants(0.0, COARSE, linear)
assert abs(c_fine.sum()) < FLOOR
assert abs(c_lin.sum()) < FLOOR
print(f"Control, {FINE}^3 exchange grid: sum C = {c_fine.sum()*NPM:.1e} N/m")
print(f"Control, linear functional on {COARSE}^3: sum C = {c_lin.sum()*NPM:.1e} N/m")

# Bandwidth: n^2 has no component beyond twice the highest density index.
relative = {}
for nxc in (COARSE, 20):
    r_square = 2 * abs(alias_sum(comp_square, nxc)) / (VOL * comp_square[0, 0, 0].real)
    r_slater = 2 * abs(alias_sum(comp, nxc)) / abs(ex_ref)
    relative[nxc] = (r_square, r_slater)
    print(f"Relative ripple on {nxc}^3: n^2 {r_square:.1e}, n^(4/3) {r_slater:.1e}")
assert relative[20][0] < 0.01 * relative[20][1]
assert relative[COARSE][0] > 1e-10

# Bond stretch: opposite motion of equal masses at the held bond length.
stretch = []
for cm in (c_on, c_fine):
    top = np.linalg.eigvalsh((cm + cm.T) / 2)[-1]
    stretch.append(wavenumber(signed_frequency(top * NPM, sc.m_p)))
assert stretch[1] > 0 and abs(stretch[0] / stretch[1] - 1) < 0.02
print(f"Bond stretch: {COARSE}^3 grid {stretch[0]:.3f} cm^-1,"
      f" {FINE}^3 grid {stretch[1]:.3f} cm^-1")

# Unequal masses: lowest squared frequency against (sum C) / (sum M).
masses = np.array([1.0, 2.0, 5.0])
springs = np.array([[3.0, -2.0, -1.0], [-2.0, 3.5, -1.5], [-1.0, -1.5, 2.5]])
onsite = np.array([1e-3, -2e-4, 5e-4])
dyn = (springs + np.diag(onsite)) / np.sqrt(np.outer(masses, masses))
lowest = np.linalg.eigvalsh(dyn)[0]
estimate = onsite.sum() / masses.sum()
assert abs(lowest / estimate - 1) < 0.01
print(f"Three-mass test (dimensionless): lowest omega^2 {lowest:.5e},"
      f" sum C / sum M {estimate:.5e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Gaussian model: width s = 25.0 pm, one electron
Gaussian exchange energy (spin-unpolarized LDA) = -1.76608e-18 J
 h = 35 pm: amplitude grid sum 1.8561e-21 J, closed form 1.8522e-21 J
   relative ripple: exchange 1.051e-03, charge 8.459e-05; k^2 A = 59.6925 N/m
 h = 30 pm: amplitude grid sum 1.2111e-22 J, closed form 1.2110e-22 J
   relative ripple: exchange 6.858e-05, charge 2.227e-06; k^2 A = 5.3118 N/m
 h = 25 pm: amplitude grid sum 1.3139e-24 J, closed form 1.3139e-24 J
   relative ripple: exchange 7.440e-07, charge 5.351e-09; k^2 A = 0.0830 N/m
Molecule: cell edge 400 pm, bond 80 pm, nuclear smearing 10 pm
485 plane waves, cutoff energy 3.6148e-17 J; finite-difference step 0.25 pm
Highest density index per axis = 8
Exchange energy = -2.05500e-18 J; force on right nucleus = 6.939e-09 N
 grid 10^3, h = 40.00 pm, shift 0.0 h: A = 1.947e-23 J
   sum C: moved nuclei 4.8043e-01 N/m, aliased components 4.8033e-01 N/m
   row sums 2.4022e-01, 2.4022e-01 N/m; false frequency 1.9073 THz = 63.62 cm^-1
 grid 10^3, h = 40.00 pm, shift 0.5 h: A = 1.947e-23 J
   sum C: moved nuclei -4.8045e-01 N/m, aliased components -4.8033e-01 N/m
   row sums -2.4023e-01, -2.4023e-01 N/m; false frequency -1.9074 THz = -63.62 cm^-1
 grid 15^3, h = 26.67 pm, shift 0.0 h: A = 3.287e-27 J
   sum C: moved nuclei -1.8244e-04 N/m, aliased components -1.8249e-04 N/m
   row sums -9.1218e-05, -9.1218e-05 N/m; false frequency -0.0372 THz = -1.24 cm^-1
 grid 20^3, h = 20.00 pm, shift 0.0 h: A = 4.069e-29 J
   sum C: moved nuclei -4.0141e-06 N/m, aliased components -4.0155e-06 N/m
   row sums -2.0071e-06, -2.0070e-06 N/m; false frequency -0.0055 THz = -0.18 cm^-1
(a negative frequency stands for an imaginary one)
 10^3, shift 0.25 h: energy change 1.9483e-23 J, predicted 1.9467e-23 J
   net force -3.0604e-12 N, predicted -3.0579e-12 N
 10^3, shift 0.50 h: energy change 3.8966e-23 J, predicted 3.8934e-23 J
Control, 50^3 exchange grid: sum C = 1.8e-11 N/m
Control, linear functional on 10^3: sum C = -1.8e-11 N/m
Relative ripple on 10^3: n^2 2.6e-04, n^(4/3) 9.5e-06
Relative ripple on 20^3: n^2 8.4e-18, n^(4/3) 2.0e-11
Bond stretch: 10^3 grid 4349.550 cm^-1, 50^3 grid 4349.857 cm^-1
Three-mass test (dimensionless): lowest omega^2 1.62471e-04, sum C / sum M 1.62500e-04
ALL CHECKS PASSED
```
